Simulation area needed to resolve a dopant profile against counting noise

**Question.** An atomistic process simulation follows individual dopants in silicon beside a thermal oxide. The mean concentration is to be read in depth bins 1 nm thick, at a level of 10¹⁸ cm⁻³, with a counting noise of 5 percent. How large must the simulated surface area be, how does it scale, and what could change the answer?

**Answer.** The noise is set by the number of dopants in the bin, so the first task is to find how that number fluctuates.

**The count in one bin**

Let C be the mean concentration, t the bin thickness and A = L² the simulated cross-section, with periodic sides. The concentration is taken as uniform over the area and, for now, over the bin. Lengths are in nm, so

C = 10¹⁸ cm⁻³ = 10⁻³ nm⁻³.

The bin holds M lattice sites. Suppose each is occupied by a dopant with the same small probability x, independently of the others. A site's occupation n is 0 or 1, so n² = n, and its variance is

⟨n²⟩ − ⟨n⟩² = x − x² = x(1 − x).

Variances of independent quantities add. The total count k therefore has

mean N = Mx = CAt, variance = Mx(1 − x) = N(1 − x).

With about 50 sites per nm³, a rough value for silicon, x = 10⁻³/50 = 2×10⁻⁵. The exclusion of two dopants from one site thus lowers the variance by two parts in 10⁵, which can be dropped.

The full distribution is also needed below. It is binomial:

P(k) = [M!/(k!(M − k)!)] xᵏ (1 − x)ᴹ⁻ᵏ.

Let M grow with N = Mx fixed. For a given k, M!/(M − k)! tends to Mᵏ, which combines with xᵏ to give Nᵏ, and (1 − N/M)ᴹ⁻ᵏ tends to e⁻ᴺ. The limit is the Poisson law,

P(k) = Nᵏ e⁻ᴺ/k!,

whose variance equals its mean.

**The required area**

The concentration is estimated as k/(At). Dividing by the known volume leaves the relative noise unchanged, so

ε = √N/N = 1/√N = 1/√(CAt).

Here ε is one standard deviation relative to the mean. Squaring and solving for the area gives

A = 1/(ε²Ct), L = 1/(ε√(Ct)).

For ε = 0.05 and t = 1 nm,

N = 1/0.05² = 400,

A = 400/(10⁻³ nm⁻³ × 1 nm) = 4×10⁵ nm²,

L = √(4×10⁵) nm ≈ 632 nm.

The simulated area must be roughly 630 nm on a side. Solving numerically for the side at which the explicit Poisson distribution has 5 percent noise gives the same 632 nm.

The side varies as 1/ε, as C⁻¹ᐟ² and as t⁻¹ᐟ². At fixed noise and bin thickness, a hundredfold higher concentration needs a side ten times smaller, about 63 nm, while 10¹⁶ cm⁻³ needs about 6.3 μm. Halving the noise at fixed C and t doubles the side and quadruples the area. These figures assume independent dopants. At 10²⁰ cm⁻³ that assumption weakens: the repulsion estimate below then lowers the side to roughly 55 nm, and the carriers approach degeneracy.

**Could a better estimator use a smaller area?**

Not if it is unbiased and uses one snapshot of this one bin. Let g(k) be any such estimator, and define the score s as the derivative of ln P with respect to C. Since ln P = k ln(CAt) − CAt − ln k!,

s = k/C − At = (k − N)/C.

Its mean is zero and its mean square is

I = ⟨s²⟩ = N/C² = At/C.

Unbiasedness means Σ gP = C for every C. Differentiating this with respect to C, and using dP/dC = sP, gives ⟨gs⟩ = 1. Because ⟨s⟩ = 0, this is also ⟨(g − C)s⟩ = 1. The Cauchy–Schwarz inequality then gives

1 ≤ ⟨(g − C)²⟩ I, so √⟨(g − C)²⟩/C ≥ 1/(C√I) = 1/√(CAt).

The simple count reaches this limit. The positions of the dopants inside the bin do not help: for a uniform concentration, once k is given, their distribution does not depend on C.

The limit can be passed by bringing in other information. Fitting a smooth profile to many bins uses neighbouring counts, at the price of an assumption about the profile's shape. In a steady state, averaging over time also helps, provided the averaging lasts long enough for dopants to enter and leave the bin. Taking more snapshots within a much shorter time adds little, because they count mostly the same dopants. The gain is also slow at long times, because diffusing dopants return to the bin. In a deep region, with dopant diffusivity D_d, the chance of being back in the bin after a long time τ falls as t/√(4πD_dτ). The noise of the average therefore falls only as the fourth root of the averaging time, to about 0.7 of the single-snapshot value after t²/D_d and about 0.27 after 100 t²/D_d.

**What 5 percent means**

With N = 400, the chance that a count falls from 380 to 420 inclusive is 0.695. About three bins in ten therefore miss the mean by more than 5 percent.

If the estimate is to lie within 5 percent with 95 percent probability, the margin must equal 1.96 standard deviations, in the normal approximation to the Poisson law:

0.05 = 1.96/√N, N = (1.96/0.05)² ≈ 1537.

The side becomes √(1537/10⁻³) nm ≈ 1240 nm, nearly twice the earlier one. Summing the Poisson probabilities gives a coverage of 0.9505 at the unrounded N = 1536.6 and 0.949 at N = 1537; the value jumps as whole counts enter or leave the margin. The approximation is good to about 0.001 here. This is the confidence for a single bin; it does not promise that all bins of a profile lie within the margin together.

**One large box or several small ones**

Let R independent runs each have area A/R. Each count has mean and variance N/R. The sum over runs has mean N and variance R(N/R) = N, so the relative noise is again 1/√N. Ten runs with sides of 632/√10 = 200 nm can replace the single large run.

This requires independent random numbers and a smaller box that does not change the physics. If a mobile defect can cross the box and meet the periodic image of its own starting region, the second condition needs checking.

**Dopants that are not independent**

Let F be the variance of the count divided by its mean. Then

ε = √(FN)/N = √(F/N), L = √F/(ε√(Ct)).

At fixed C, t and ε, correlations change the side by the factor √F. Three cases show how much this matters.

*Fixed total number.* Suppose a uniformly doped box of depth D holds a fixed number of dopants, n. Each lies in a given bin with probability q = t/D, so the variance is nq(1 − q) and

F = 1 − t/D.

For D = 50 nm there are n = 10⁻³ × 4×10⁵ × 50 = 20000 dopants, and F = 0.98. The noise falls from 5 to 4.95 percent. Placing 20000 dopants at random depths in 4000 runs gave 4.956 percent, which confirms this small reduction.

*Clusters.* Suppose clusters of m dopants form independently, and each lies wholly inside one bin. If their mean number is ν(m), each cluster adds m to the count, so

mean = Σ m ν(m), variance = Σ m² ν(m).

Let a fraction f of the dopants sit in pairs and the rest be single. Then ν(1) = N(1 − f) and ν(2) = Nf/2, which gives

variance = N(1 − f) + 4Nf/2 = N(1 + f), F = 1 + f.

For an assumed f = 0.10, the side rises to 632√1.1 ≈ 663 nm. A pair split by a bin boundary adds one to each bin instead of two to one of them, so splitting reduces the excess. Larger clusters raise F further: if the fraction f sits in clusters of m instead of pairs, ν(m) = Nf/m and F = 1 + (m − 1)f.

*Coulomb repulsion.* Ionized dopants of equal charge repel while they are mobile during the anneal, which makes their spacing more even. The following estimate assumes thermal equilibrium, fully ionized dopants, small density fluctuations, nondegenerate carriers and uniform silicon, with the effect of the nearby oxide on the potential left out.

Let the dopants be acceptors of charge −e in a medium of permittivity ϵ, and let δC be the amplitude of a density wave of wavenumber k (in this part k is a wavenumber, no longer a count). Carriers respond to the potential φ with a charge density −ϵκc²φ, where κc² = e²(n + p)/(ϵk_BT), and n and p are the electron and hole densities. Poisson's equation gives

ϵk²φ = −eδC − ϵκc²φ, so φ = −eδC/[ϵ(k² + κc²)].

At a crest, the work per volume of building up the wave, with carriers relaxed, is ½(−eδC)φ. The dopants' own entropy costs k_BT δC²/(2C), from expanding the ideal-gas free energy to second order. With κd² = e²C/(ϵk_BT), the sum is

(k_BT δC²/2C)[1 + κd²/(k² + κc²)].

Averaging over the wave halves both terms, which leaves their ratio unchanged. For a quadratic free energy, the thermal mean square is inversely proportional to the coefficient. Relative to independent dopants it is therefore

S(k) = (k² + κc²)/(k² + K²), K² = κc² + κd².

Now S − 1 = −κd²/(k² + K²) is C times the Fourier transform of the pair correlation h(r). Since e⁻ᴷʳ/(4πr) has the transform 1/(k² + K²),

h(r) = −ℓ e⁻ᴷʳ/r, ℓ = κd²/(4πC) = e²/(4πϵk_BT).

Two planes a distance z apart need h integrated over the lateral distance ρ. With r² = ρ² + z² and ρdρ = rdr,

∫ h 2πρ dρ = −2πℓ ∫ e⁻ᴷʳ dr = −(2πℓ/K) e⁻ᴷ|ᶻ|,

where r runs from |z| to infinity. The variance of the count is N plus C²A times the double integral of this result over the two depths in the bin. Pairs of depths with separation u have weight 2(t − u), and

2∫₀ᵗ (t − u)e⁻ᴷᵘ du = (2t/K)[1 − (1 − e⁻ᴷᵗ)/(Kt)].

Dividing by N = CAt and using 4πℓC = κd² gives

F = 1 − (κd²/K²)[1 − (1 − e⁻ᴷᵗ)/(Kt)].

Take an anneal at 1273 K, relative permittivity 11.7 and an intrinsic density nᵢ of 10¹⁹ cm⁻³, the last two being rough values. Neutrality, p − n = C, with np = nᵢ², gives

n + p = √(C² + 4nᵢ²) ≈ 2.0×10¹⁹ cm⁻³.

Then ℓ = 1.12 nm and 1/K = 1.84 nm. Carriers outnumber dopants twentyfold and do most of the screening, so κd²/K² is about 0.05. The bin is also thinner than the screening length, which makes the bracket about 0.23. Together they give F ≈ 0.99 and a side of 629 nm.

The product ℓK = 0.61 is not small, so the linear treatment is rough at short distances. Replacing h by exp(−ℓe⁻ᴷʳ/r) − 1, with the same screened potential, gives a reduction in F of 0.9 percent instead of 1.1 percent. Within this model, and with these values, repulsion lowers F by about one percent in uniform silicon. The effect grows with concentration: the linear formula gives F ≈ 0.92 at 10¹⁹ cm⁻³ and ≈ 0.74 at 10²⁰ cm⁻³, where the linear treatment is rougher still. The intrinsic density matters: half the assumed value would raise the linear reduction from 1.1 to 1.6 percent.

For a bin touching a thick oxide with no gate nearby, the laterally averaged field stays in the silicon, as if each charge had an equal image behind the interface. The images lie farther away than the charges themselves, so they less than double the reduction. With the values above, the side still changes by only about one percent.

**Why not use thicker bins?**

At fixed C and ε, a 4 nm bin halves the side to 316 nm, but it blurs the profile. Near the interface let the concentration vary as e^(−z/λ), with z measured from the middle of the bin. The bin average divided by the mid-bin value is

(1/t)∫ e^(−z/λ) dz = (λ/t)(e^(t/2λ) − e^(−t/2λ)) = sinh(y)/y, y = t/(2λ),

with z running from −t/2 to t/2. For small y the excess over 1 is y²/6 = t²/(24λ²). With λ = 3 nm the full expression gives an excess of 0.46 percent for a 1 nm bin and 7.6 percent for a 4 nm bin. In the second case the bias exceeds the 5 percent noise that was to be achieved, and a larger area does not remove it.

**Reading a segregation ratio**

Define m = C_Si/C_ox, the ratio of concentrations on the silicon and oxide sides of the interface at equilibrium. It is estimated from the counts in two bins of equal thickness. To first order in the fluctuations,

δm/m = δk_Si/N_Si − δk_ox/N_ox.

For independent counts the variances add. With N_Si = N and N_ox = N/m,

(relative noise of m)² = 1/N + m/N = (1 + m)/N.

For m = 0.3, a rough value for boron, and N = 400, the noise is 0.05√1.3 = 5.7 percent. Reducing it to 5 percent takes a side of 632√1.3 ≈ 721 nm. For m much larger than 1 the oxide holds few dopants and dominates the noise; at fixed silicon concentration the side then grows as √m.

**Cost, and the real device**

A box 50 nm deep on this area contains 50 × 4×10⁵ × 50 = 10⁹ lattice atoms but 20000 dopants. A method that follows dopants and defects without storing the perfect lattice therefore starts with a far shorter list, although implantation damage can add many defects to it.

The example is meant to represent boron in a silicon well or channel region, annealed near 1000 °C. A small patterned device does not offer the uniform area, hundreds of nanometres wide, that was assumed above. A 30 nm square region has an area of 900 nm², so a 1 nm bin holds 0.9 dopants on average. Its relative noise is 1/√0.9 = 105 percent, and the chance of finding no dopant is e^(−0.9) = 0.41. Reaching 5 percent for the mean would take 4×10⁵/900 ≈ 444 independent runs of that region. In a single device this scatter is physical variability that the simulation should retain; the 630 nm side applies when the mean profile is wanted. Clustering left by implantation would raise the requirement through √F, by up to 5 percent in side for the assumed tenth of dopants in pairs (about 4 percent once pairs a few tenths of a nanometre long are split by the edges of a 1 nm bin) and by more for larger clusters.

The numerical output below lists the values used here.

Computed results

```
Concentration: 1.0e+18 cm^-3 = 1.0e-03 nm^-3
Bin thickness: 1.0 nm; target noise: 5.0 %
Dopants needed in the bin: 400.0
Area needed: 4.000e+05 nm^2
Side needed, formula: 632.5 nm
Side needed, numerical solution: 632.5 nm
Information bound on noise at this area: 5.000 %
Chance to lie within 5 % at this area: 0.695
95 % confidence: dopants 1537, side 1240 nm
95 % confidence: exact coverage 0.9505
Side of each of 10 independent runs: 200.0 nm
Side for a 4 nm bin: 316.2 nm
Simulated depth: 50 nm; dopants in box: 20000
Silicon site density (rough): 50 nm^-3
Lattice atoms in box: 1.00e+09
Random placement: runs 4000, noise 4.956 %
Fixed total number: F = 0.980, noise 4.950 %
Site exclusion: 1 - F = 2.0e-05
Binomial-Poisson total variation distance: 4.8e-06
Pairs: fraction 0.10, F = 1.10, side 663.3 nm
Anneal temperature: 1273 K; permittivity 11.7
Intrinsic density at anneal (rough): 1.0e+19 cm^-3
Carriers n+p at anneal: 2.002e+19 cm^-3
Coulomb length lB: 1.122 nm; screening length: 1.837 nm
Coupling lB*K: 0.611
Repulsion, linear: F = 0.9891, side 629.0 nm
Repulsion, exponential pair law: F = 0.9914
Profile decay length: 3.0 nm
Bin-width bias, 1 nm bin: 0.46 %
Bin-width bias, 4 nm bin: 7.57 %
Segregation ratio C_Si/C_oxide (rough): 0.30
Ratio noise at base area: formula 5.70 %, exact sum 5.71 %
Side for 5 % noise in the ratio: 721.1 nm
Device side: 30 nm; mean dopants in bin 0.90
Device bin: noise 105 %, chance of no dopant 0.407
```
